**Dimer saddle search on a two-dimensional defect-migration model**

The program moves a point along $\mathbf F-2(\mathbf F\cdot\mathbf n)\mathbf n$, where $\mathbf F$ is the force and $\mathbf n$ is the lowest-curvature direction found by rotating a dimer. It asserts that the saddles found from forces alone agree with closed-form barriers and with a threshold-connectivity search on an energy grid. It also asserts the local stability rules, the contraction rate per move, the quadratic error in the dimer half-length and the rotation in five dimensions. The output shows barriers of 0.648 and 0.968 eV for the two exits of one minimum, with 22 and 18 of 40 random starts reaching them. A dimensionless counterexample stalls at a force near 1, where the two curvatures coincide. Further assertions cover the low-temperature limit of the harmonic rate, the diffusivity over alternating barriers, the quantum correction and the barrier with one relaxing lattice coordinate. Using the low barrier alone overestimates the model diffusivity 11.5 times at 1200 K.

## Numerical check

```python
"""Dimer saddle search, tested on a two-dimensional defect-migration model.

Result under test: moving along F - 2 (F.n) n, where F is the force and n the
lowest-curvature direction found by rotating a dimer, converges locally to
index-one saddles only; it needs no final state, but it can stall where the two
lowest curvatures coincide, and it need not find the lowest saddle.
Model: V = A sin^2(pi x/a) + D sin(pi x/a) + k/2 [y - c sin(2 pi x/a)]^2.
Lengths are in nm, energies in eV, curvatures in eV/nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.ndimage import label
from scipy.optimize import minimize_scalar

A, D, a, k, c = 0.8, 0.16, 0.25, 600.0, 0.01
half_length, mobility, step_cap = 0.001, 0.0015, 0.01
temperature, mass_u = 1200.0, 11.0
lattice_k, lattice_shift = 600.0, 0.015
force_calls = [0]


def profile(x):
    s = np.sin(np.pi * x / a)
    return A * s**2 + D * s


def energy(R):
    return profile(R[0]) + k / 2 * (R[1] - c * np.sin(2 * np.pi * R[0] / a))**2


def force(R):
    force_calls[0] += 1
    w = np.pi * R[0] / a
    off = R[1] - c * np.sin(2 * w)
    slope = np.pi / a * (A * np.sin(2 * w) + D * np.cos(w))
    valley_slope = 2 * np.pi * c / a * np.cos(2 * w)
    return np.array([-slope + k * off * valley_slope, -k * off])


def energy_lattice(R):
    s2 = np.sin(np.pi * R[0] / a)**2
    return energy(R) + lattice_k * (R[2]**2 / 2 - lattice_shift * R[2] * s2)


def force_lattice(R):
    w = np.pi * R[0] / a
    fx, fy = force(R[:2])
    fx += lattice_k * lattice_shift * R[2] * np.pi / a * np.sin(2 * w)
    fq = -lattice_k * (R[2] - lattice_shift * np.sin(w)**2)
    return np.array([fx, fy, fq])


def hessian_times(f, R, v, half):
    return (f(R - half * v) - f(R + half * v)) / (2 * half)


def rotate(f, R, n, half):
    """One rotation to the curvature minimum in the plane of n and t."""
    Hn = hessian_times(f, R, n, half)
    C0 = n @ Hn
    g = Hn - C0 * n
    size = np.linalg.norm(g)
    if size < 1e-8:
        return n, C0
    t = -g / size
    b1 = t @ Hn
    trial = (n + t) / np.sqrt(2)
    C45 = trial @ hessian_times(f, R, trial, half)
    a1 = C0 - C45 + b1
    theta = 0.5 * np.arctan2(-b1, -a1)
    new = n * np.cos(theta) + t * np.sin(theta)
    return new / np.linalg.norm(new), C45 - b1 - np.hypot(a1, b1)


def dimer_search(f, R, n, half, mu, cap, tol=1e-9, rotations=1, max_steps=500):
    history = []
    for _ in range(max_steps):
        for _ in range(rotations):
            n, C = rotate(f, R, n, half)
        F = f(R)
        history.append(np.linalg.norm(F))
        if history[-1] < tol:
            break
        move = mu * (F - 2 * (F @ n) * n)
        R = R + move * min(1.0, cap / np.linalg.norm(move))
    return R, n, C, history


def descend(f, R):
    for _ in range(3000):
        F = f(R)
        if np.linalg.norm(F) < 1e-10:
            break
        R = R + mobility * F
    return R


def energy_hessian(R, h=1e-4):
    """Hessian from energies only, independent of the force routine."""
    I = np.eye(2) * h
    return np.array([[(energy(R + p + q) - energy(R + p - q)
                       - energy(R - p + q) + energy(R - p - q)) / (4 * h * h)
                      for q in I] for p in I])


# Forces against energy differences.
rng = np.random.default_rng(7)
for _ in range(10):
    R = rng.uniform([-0.2, -0.03], [0.2, 0.03])
    numeric = [-(energy(R + p) - energy(R - p)) / 2e-6 for p in np.eye(2) * 1e-6]
    assert np.allclose(force(R), numeric, atol=1e-5)
    R3 = np.append(R, 0.01)
    numeric = [-(energy_lattice(R3 + p) - energy_lattice(R3 - p)) / 2e-6
               for p in np.eye(3) * 1e-6]
    assert np.allclose(force_lattice(R3), numeric, atol=1e-5)

# Two searches from opposite sides of the same minimum.
start_n = np.array([0.6, 0.8])
minimum = descend(force, np.zeros(2))
E_min = energy(minimum)
H_min = energy_hessian(minimum)
eig_min = np.linalg.eigvalsh(H_min)
assert eig_min[0] > 0


def minimax_barrier(other):
    """Lowest threshold that connects two minima on a grid."""
    xs, ys = np.arange(-0.26, 0.2805, 0.001), np.arange(-0.05, 0.0505, 0.001)
    E = energy(np.meshgrid(xs, ys, indexing="ij"))
    cells = [(np.argmin(abs(xs - p[0])), np.argmin(abs(ys - p[1])))
             for p in (minimum, other)]
    low, high = E_min, 2.0
    for _ in range(25):
        mid = (low + high) / 2
        tags, _ = label(E <= mid, structure=np.ones((3, 3)))
        joined = tags[cells[0]] > 0 and tags[cells[0]] == tags[cells[1]]
        low, high = (low, mid) if joined else (mid, high)
    return high - E_min


exits = {}
for name, side in (("low", -1), ("high", 1)):
    force_calls[0] = 0
    start = minimum + np.array([0.005 * side, 0.0])
    S, n, C, hist = dimer_search(force, start, start_n, half_length,
                                 mobility, step_cap)
    calls = force_calls[0]
    assert hist[-1] < 1e-9
    H = energy_hessian(S)
    eig, vec = np.linalg.eigh(H)
    assert eig[0] < 0 < eig[1] and abs(n @ vec[:, 0]) > 1 - 1e-6
    assert abs(C - eig[0]) < 0.1
    ends = [descend(force, S + s * 0.002 * n) for s in (-1, 1)]
    ends.sort(key=lambda p: np.linalg.norm(p - minimum))
    assert np.linalg.norm(ends[0] - minimum) < 1e-8
    hop = np.linalg.norm(ends[1] - minimum)
    assert hop > 0.2 and abs(energy(ends[1]) - E_min) < 1e-10
    barrier = energy(S) - E_min
    assert abs(barrier - A * (1 + side * D / (2 * A))**2) < 1e-10
    grid_barrier = minimax_barrier(ends[1])
    assert abs(barrier - grid_barrier) < 3e-4
    seen = (hist[-1] / hist[-6])**0.2
    predicted = max(abs(1 - mobility * abs(eig)))
    assert abs(seen - predicted) < 2e-3
    exits[name] = dict(S=S, n=n, C=C, eig=eig, H=H, barrier=barrier, hop=hop,
                       end=ends[1], grid=grid_barrier, steps=len(hist) - 1,
                       calls=calls, seen=seen, predicted=predicted)
low, high = exits["low"], exits["high"]

# Random starts: which exit is found?
found = {"low": 0, "high": 0}
trials = 40
for _ in range(trials):
    p, q = rng.uniform(0, 2 * np.pi, 2)
    S, _, _, hist = dimer_search(
        force, minimum + 0.01 * np.array([np.cos(p), np.sin(p)]),
        np.array([np.cos(q), np.sin(q)]), half_length, mobility, step_cap)
    assert hist[-1] < 1e-9
    for name in found:
        found[name] += int(np.linalg.norm(S - exits[name]["S"]) < 1e-6)
assert sum(found.values()) == trials and min(found.values()) > 0


# Linear stability of the modified force at a minimum and at a saddle.
def modified_force(f, R):
    n, _ = rotate(f, R, start_n, half_length)
    F = f(R)
    return F - 2 * (F @ n) * n


def flow_rates(R):
    J = np.array([(modified_force(force, R + p) - modified_force(force, R - p))
                  / 2e-5 for p in np.eye(2) * 1e-5]).T
    return np.sort(np.linalg.eigvals(J).real)


rates_min, rates_saddle = flow_rates(minimum), flow_rates(low["S"])
assert np.allclose(rates_min, [-eig_min[1], eig_min[0]], rtol=2e-3)
assert np.allclose(rates_saddle, [-low["eig"][1], low["eig"][0]], rtol=2e-3)

# Quadratic surfaces with zero, one and two negative curvatures.
for curvatures, attracts in (((1, 2), False), ((-1, 2), True), ((-2, -1), False)):
    diagonal = np.array(curvatures, float)
    R, _, _, _ = dimer_search(lambda r: -diagonal * r, np.array([0.01, 0.01]),
                              start_n, 0.001, 0.05, 1.0, max_steps=100)
    assert (np.linalg.norm(R) < 0.001) == attracts

# Repeated rotations find the lowest mode in five dimensions.
basis = np.linalg.qr(rng.normal(size=(5, 5)))[0]
H5 = basis @ np.diag([-1.0, 1.0, 2.0, 3.0, 5.0]) @ basis.T
n5 = np.ones(5) / np.sqrt(5)
for _ in range(200):
    n5, _ = rotate(lambda r: -H5 @ r, np.zeros(5), n5, 0.001)
assert abs(n5 @ basis[:, 0]) > 1 - 1e-8
stuck, _ = rotate(lambda r: -H5 @ r, np.zeros(5), basis[:, 4], 0.001)
assert abs(stuck @ basis[:, 4]) > 1 - 1e-8


# Curvature error is quadratic in the dimer half-length.
def curvature_error(half):
    n = low["n"]
    return n @ hessian_times(force, low["S"], n, half) - n @ low["H"] @ n


error_ratio = curvature_error(0.004) / curvature_error(0.002)
assert abs(error_ratio - 4) < 0.05


# Dimensionless counterexample V = x + 3 r^2/2 + x r^2/2.
def trap_force(R):
    x, y = R
    return -np.array([1 + 3 * x + (3 * x * x + y * y) / 2, 3 * y + x * y])


for _ in range(10):
    p, r = rng.uniform(0, 2 * np.pi), rng.uniform(0.05, 0.3)
    radial = np.array([np.cos(p), np.sin(p)])
    pull = modified_force(trap_force, r * radial) @ radial
    assert abs(pull - trap_force(r * radial)[0]) < 1e-7 and pull < 0
trap, _, _, trap_hist = dimer_search(trap_force, np.array([-0.32, 0.05]), start_n,
                                     0.001, 0.01, 1.0, max_steps=3000)
good, _, _, good_hist = dimer_search(trap_force, np.array([-0.52, 0.05]), start_n,
                                     0.001, 0.01, 1.0, max_steps=3000)
assert np.linalg.norm(trap) < 0.05 and trap_hist[-1] > 0.8
assert good_hist[-1] < 1e-9
assert np.allclose(good, [-1 - 1 / np.sqrt(3), 0], atol=1e-7)

# Harmonic rates and their anharmonic correction.
kB = sc.k / sc.e
kT = kB * temperature
mass = mass_u * sc.atomic_mass
si_curvature = sc.e / 1e-18


def prefactor(saddle):
    return np.sqrt(eig_min.prod() / saddle["eig"][1] * si_curvature / mass) \
        / (2 * np.pi)


def anharmonic_factor(saddle, T):
    beta = 1 / (kB * T)
    xs, ys = np.linspace(-a / 2, a / 2, 501), np.linspace(-0.1, 0.1, 401)
    E = energy(np.meshgrid(xs, ys, indexing="ij")) - E_min
    Z_well = trapezoid(trapezoid(np.exp(-beta * E), ys, axis=1), xs)
    s = np.linspace(-0.1, 0.1, 2001)
    nx, ny = saddle["n"]
    line = energy([saddle["S"][0] - ny * s, saddle["S"][1] + nx * s])
    Z_line = trapezoid(np.exp(-beta * (line - energy(saddle["S"]))), s)
    speed = np.sqrt(sc.k * T / (2 * np.pi * mass)) * 1e9
    return speed * Z_line / Z_well / prefactor(saddle)


for saddle in exits.values():
    assert abs(anharmonic_factor(saddle, 50.0) - 1) < 0.01
    saddle["nu"] = prefactor(saddle)
    saddle["rate"] = saddle["nu"] * np.exp(-saddle["barrier"] / kT)
    saddle["anharmonic"] = anharmonic_factor(saddle, temperature)


# Quantum correction from level sums and parabolic-barrier transmission.
def reduced_quantum(curvature):
    return sc.hbar * np.sqrt(abs(curvature) * si_curvature / mass) \
        / (sc.k * temperature)


def vibration_ratio(u):
    return u * np.exp(-u * (np.arange(3000) + 0.5)).sum()


u_barrier = reduced_quantum(low["eig"][0])
e = np.linspace(-5, 40, 90001)
tunnel = trapezoid(np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u_barrier)), e)
quantum = tunnel * vibration_ratio(reduced_quantum(low["eig"][1]))
for value in eig_min:
    quantum /= vibration_ratio(reduced_quantum(value))
trace_gap = (np.trace(H_min) - np.trace(low["H"])) * si_curvature
expansion = 1 + sc.hbar**2 * trace_gap / (24 * mass * (sc.k * temperature)**2)
assert abs(quantum - expansion) < 3e-4

# Long-range diffusion over alternating barriers, against the rate matrix.
k1, k2, period = low["rate"], high["rate"], 2 * a
diffusivity = period**2 * k1 * k2 / (2 * (k1 + k2))
phase = 0.01
coupling = k1 + k2 * np.exp(-1j * phase)
matrix = np.array([[-(k1 + k2), coupling], [np.conj(coupling), -(k1 + k2)]])
slow = -np.linalg.eigvalsh(matrix)[-1]
assert abs(slow / (phase / period)**2 / diffusivity - 1) < 1e-3
low_only = k1 * a**2

# One relaxing lattice coordinate, searched with the same dimer code.
minimum3 = descend(force_lattice, np.zeros(3))
S3, _, _, hist3 = dimer_search(force_lattice, minimum3 + np.array([-0.005, 0, 0]),
                               np.array([0.6, 0.8, 0.0]), half_length, mobility,
                               step_cap, rotations=3)
assert hist3[-1] < 1e-9
barrier3 = energy_lattice(S3) - energy_lattice(minimum3)


def relaxed_profile(x):
    return profile(x) - lattice_k * lattice_shift**2 / 2 * np.sin(np.pi * x / a)**4


top = minimize_scalar(lambda x: -relaxed_profile(x), bounds=(-0.2, -0.06),
                      method="bounded", options={"xatol": 1e-9})
bottom = minimize_scalar(relaxed_profile, bounds=(-0.05, 0.05),
                         method="bounded", options={"xatol": 1e-9})
assert abs(barrier3 - (-top.fun - bottom.fun)) < 1e-8
drop = low["barrier"] - barrier3

print(f"A = {A} eV, D = {D} eV, a = {a} nm")
print(f"k = {k:.0f} eV/nm^2, c = {c} nm")
print(f"dimer half-length = {half_length} nm, step cap = {step_cap} nm")
print(f"mobility = {mobility} nm^2/eV")
print(f"initial minimum x, y = {minimum[0]:.5f}, {minimum[1]:.5f} nm")
print(f"energy at minimum = {E_min:.5f} eV")
print(f"curvatures at minimum = {eig_min[0]:.1f}, {eig_min[1]:.1f} eV/nm^2")
for name, s in exits.items():
    print(f"[{name} exit] saddle x = {s['S'][0]:.5f} nm, |y| = {abs(s['S'][1]):.5f} nm")
    print(f"  barrier: dimer {s['barrier']:.5f}, grid {s['grid']:.5f} eV")
    print(f"  curvatures = {s['eig'][0]:.1f}, {s['eig'][1]:.1f} eV/nm^2")
    print(f"  dimer curvature = {s['C']:.2f} eV/nm^2")
    print(f"  moves = {s['steps']}, force evaluations = {s['calls']}")
    print(f"  contraction: seen {s['seen']:.4f}, predicted {s['predicted']:.4f}")
    print(f"  final minimum x, y = {s['end'][0]:.5f}, {s['end'][1]:.5f} nm")
    print(f"  hop length = {s['hop']:.4f} nm")
    print(f"  prefactor = {s['nu'] / 1e12:.3f} THz, rate = {s['rate']:.3e} 1/s")
    print(f"  anharmonic rate factor = {s['anharmonic']:.4f}")
print(f"random starts = {trials}: low {found['low']}, high {found['high']}")
print(f"flow rates at minimum = {rates_min[0]:.1f}, {rates_min[1]:.1f} eV/nm^2")
print(f"flow rates at low saddle = {rates_saddle[0]:.1f}, {rates_saddle[1]:.1f} eV/nm^2")
print(f"curvature error ratio, half-length 0.004 to 0.002 nm = {error_ratio:.3f}")
print(f"stalled search, still jittering: last distance to degeneracy = {np.linalg.norm(trap):.4f} (dimensionless)")
print(f"stalled search: force = {trap_hist[-1]:.3f} (dimensionless)")
print(f"other side: saddle x = {good[0]:.5f} (dimensionless)")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV, mass = {mass_u:.0f} u")
print(f"diffusivity, both barriers = {diffusivity * 1e-14:.3e} cm^2/s")
print(f"diffusivity, low barrier only = {low_only * 1e-14:.3e} cm^2/s")
print(f"overestimate from low barrier only = {low_only / diffusivity:.2f} times")
print(f"tunnelling factor, low exit = {tunnel:.5f}")
print(f"total quantum factor, low exit = {quantum:.5f}")
print(f"lattice stiffness = {lattice_k:.0f} eV/nm^2, shift = {lattice_shift} nm")
print(f"low barrier with lattice relaxation = {barrier3:.5f} eV")
print(f"barrier drop = {drop:.5f} eV, Boltzmann factor = {np.exp(drop / kT):.3f}")
print(f"rate factor for a 0.1 eV barrier error = {np.exp(0.1 / kT):.3f}")
print("all assertions hold")
```

It prints:

```
A = 0.8 eV, D = 0.16 eV, a = 0.25 nm
k = 600 eV/nm^2, c = 0.01 nm
dimer half-length = 0.001 nm, step cap = 0.01 nm
mobility = 0.0015 nm^2/eV
initial minimum x, y = -0.00797, -0.00199 nm
energy at minimum = -0.00800 eV
curvatures at minimum = 227.8, 658.7 eV/nm^2
[low exit] saddle x = -0.12500 nm, |y| = 0.00000 nm
  barrier: dimer 0.64800, grid 0.64800 eV
  curvatures = -217.3, 627.8 eV/nm^2
  dimer curvature = -217.30 eV/nm^2
  moves = 70, force evaluations = 355
  contraction: seen 0.6740, predicted 0.6740
  final minimum x, y = -0.24203, 0.00199 nm
  hop length = 0.2341 nm
  prefactor = 7.288 THz, rate = 1.384e+10 1/s
  anharmonic rate factor = 0.9597
[high exit] saddle x = 0.12500 nm, |y| = 0.00000 nm
  barrier: dimer 0.96800, grid 0.96800 eV
  curvatures = -266.3, 626.2 eV/nm^2
  dimer curvature = -266.26 eV/nm^2
  moves = 60, force evaluations = 265
  contraction: seen 0.6006, predicted 0.6006
  final minimum x, y = 0.25797, 0.00199 nm
  hop length = 0.2660 nm
  prefactor = 7.297 THz, rate = 6.277e+08 1/s
  anharmonic rate factor = 0.9597
random starts = 40: low 22, high 18
flow rates at minimum = -658.7, 227.9 eV/nm^2
flow rates at low saddle = -627.8, -217.3 eV/nm^2
curvature error ratio, half-length 0.004 to 0.002 nm = 4.011
stalled search, still jittering: last distance to degeneracy = 0.0084 (dimensionless)
stalled search: force = 1.005 (dimensionless)
other side: saddle x = -1.57735 (dimensionless)
temperature = 1200 K, kT = 0.10341 eV, mass = 11 u
diffusivity, both barriers = 7.505e-07 cm^2/s
diffusivity, low barrier only = 8.650e-06 cm^2/s
overestimate from low barrier only = 11.52 times
tunnelling factor, low exit = 1.00323
total quantum factor, low exit = 1.00707
lattice stiffness = 600 eV/nm^2, shift = 0.015 nm
low barrier with lattice relaxation = 0.58051 eV
barrier drop = 0.06749 eV, Boltzmann factor = 1.921
rate factor for a 0.1 eV barrier error = 2.630
all assertions hold
```
